**Bound-state count of a square well with different well and barrier masses**

For a symmetric well of depth V0, width L, well mass mw and barrier mass mb, with ψ and ψ'/m continuous, the program tests that the number of bound states at zero in-plane wave vector is N = ceil[L √(2 mw V0)/(πħ)], whatever mb is. It asserts this count against finite-volume diagonalization for five widths and five barrier masses, and it compares the levels of the 12 nm well by three methods. It also asserts that each level falls as mb rises, that the third state enters at the predicted width, and that the binding just past that width follows the leading-order law to within 2 %. Further assertions cover the cases where a barrier mass does matter, namely unequal barrier heights and in-plane motion, and the case of a well mass that rises with energy. The output shows three levels in the 12 nm well for barrier masses from 0.02 to 1.00 free-electron masses, while well masses of 0.030, 0.067 and 0.200 give two, three and five. Keeping ψ' continuous instead of ψ'/m leaves the count unchanged but shifts the levels, and in a scattering calculation at 300 meV it loses 23 % of the flux. The remaining lines give rough sizes for effects outside the model, such as field tilt, tunnelling escape, band bending and a monolayer change of width. The escape time is for the constant well mass; a well mass that rises with energy binds the third state more deeply and makes the time far longer.

## Numerical check

```python
"""
Result under test: a symmetric square well (depth V0, width L, well mass mw,
barrier mass mb) with psi and psi'/m continuous has, at zero in-plane wave
vector, N = ceil(L*sqrt(2*mw*V0)/(pi*hbar)) bound states for every mb.
Energies are in eV, lengths in nm, masses in free-electron masses.
C = hbar^2/(2*m_e) in eV nm^2, so the well wave number is sqrt(mw*E/C).
Independent roads: finite-volume diagonalization of the Hamiltonian, and
direct propagation of psi through the well with a search for sign changes.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq

C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
MW, MB, V0, L = 0.067, 0.09, 0.240, 12.0
L_NEAR = 10.0
BARRIER_MASSES = [0.02, 0.05, 0.09, 0.20, 1.00]


def count_formula(width, mw=MW, depth=V0):
    return int(np.ceil(width * np.sqrt(mw * depth / C) / np.pi))


def phase_levels(width, mw, mb, depth):
    """Levels from the single phase equation that joins both parities."""
    u0 = 0.5 * width * np.sqrt(mw * depth / C)
    r = np.sqrt(mw / mb)

    def phase(u):
        return u - np.arctan2(r * np.sqrt(max(u0**2 - u**2, 0.0)), u)

    samples = [phase(u) for u in np.linspace(0, u0, 2000)]
    assert np.all(np.diff(samples) > 0)
    levels, n = [], 0
    while n * np.pi / 2 < u0:
        u = brentq(lambda x: phase(x) - n * np.pi / 2, 0, u0)
        levels.append(depth * (u / u0)**2)
        n += 1
    return np.array(levels)


def grid_levels(width, mw, ml, mr, vl, vr, q=0.0, pad=80.0, h=0.05):
    """Eigenvalues below the lower barrier edge; q = in-plane wave number."""
    nb, nw = round(pad / h), round(width / h)
    m = np.concatenate([np.full(nb, ml), np.full(nw, mw), np.full(nb, mr)])
    v = np.concatenate([np.full(nb, vl), np.zeros(nw), np.full(nb, vr)])
    v = v + C * q**2 / m
    diag = C * (1 / m[:-1] + 1 / m[1:]) / h**2 + 0.5 * (v[:-1] + v[1:])
    off = -C / m[1:-1] / h**2
    edge = min(v[0], v[-1])
    return eigvalsh_tridiagonal(diag, off, select='v',
                                select_range=(-1.0, edge))


def matching_levels(width, mw, mb, depth, conserve=True, gap=np.inf):
    """Propagate psi from the left tail; x = sqrt(1 - E/depth).
    conserve=False keeps psi' (not psi'/m) continuous.
    A finite gap makes the well mass mw*(1 + E/gap)."""
    def mismatch(x):
        energy = depth * (1 - x * x)
        mass = mw * (1 + energy / gap)
        k = np.sqrt(mass * energy / C)
        kappa = x * np.sqrt(mb * depth / C)
        g = mass / mb if conserve else 1.0
        slope = g * kappa
        psi_end = np.cos(k * width) + slope * np.sin(k * width) / k
        slope_end = -k * np.sin(k * width) + slope * np.cos(k * width)
        return slope_end / g + kappa * psi_end

    xs = np.linspace(1e-6, 1 - 1e-6, 4000)
    f = np.array([mismatch(x) for x in xs])
    hits = np.where(f[:-1] * f[1:] < 0)[0]
    roots = [brentq(mismatch, xs[i], xs[i + 1]) for i in hits]
    return np.sort([depth * (1 - x * x) for x in roots])


def flux_sum(energy, conserve):
    """Reflected plus transmitted flux for a wave going well -> barrier."""
    k = np.sqrt(MW * energy / C)
    p = np.sqrt(MB * (energy - V0) / C)
    a, b = (k / MW, p / MB) if conserve else (k, p)
    refl, trans = np.linalg.solve([[1, -1], [a, b]], [-1, a])
    return refl**2 + trans**2 * (p / MB) / (k / MW)


# Current conservation at one interface
flux_good, flux_bad = flux_sum(0.30, True), flux_sum(0.30, False)
assert abs(flux_good - 1) < 1e-12 and abs(flux_bad - 1) > 0.01

# Count against diagonalization for many widths and barrier masses
for width in [4.0, 6.0, 9.0, 12.0, 16.0]:
    for mb in BARRIER_MASSES:
        e_grid = grid_levels(width, MW, mb, mb, V0, V0)
        assert len(e_grid) == count_formula(width) and e_grid[0] > 0
        assert len(matching_levels(width, MW, mb, V0, False)) == len(e_grid)
# Different masses on the two sides, equal heights
for width in [9.0, 12.0]:
    assert len(grid_levels(width, MW, 0.03, 0.5, V0, V0)) \
        == count_formula(width)

# Levels by three roads; each level must fall as the barrier mass rises
table = []
for mb in BARRIER_MASSES:
    e_phase = phase_levels(L, MW, mb, V0)
    e_grid = grid_levels(L, MW, mb, mb, V0, V0)
    e_match = matching_levels(L, MW, mb, V0)
    assert len(e_phase) == len(e_grid) == len(e_match)
    assert np.allclose(e_phase, e_match, atol=1e-8)
    assert np.allclose(e_phase, e_grid, atol=2e-4)  # grid error of order h^2
    table.append(e_grid)
assert np.all(np.diff(np.array(table), axis=0) < 0)

# The well mass does change the count
well_masses = [0.03, 0.067, 0.20]
well_counts = [len(grid_levels(L, m, MB, MB, V0, V0)) for m in well_masses]
assert well_counts == [count_formula(L, m) for m in well_masses]
assert len(set(well_counts)) == 3

# Critical widths and the binding law just beyond the third-state threshold
k_edge = np.sqrt(MW * V0 / C)
critical = np.array([1, 2, 3]) * np.pi / k_edge
for mb in BARRIER_MASSES:
    below = matching_levels(critical[1] - 0.001, MW, mb, V0)
    above = matching_levels(critical[1] + 0.001, MW, mb, V0)
    assert len(below) == 2 and len(above) == 3
    law = V0 * (0.5 * k_edge * 0.001)**2 * mb / MW
    assert abs((V0 - above[-1]) / law - 1) < 0.02  # next order is below 2 %

# Unequal barrier heights: the mass of the higher barrier matters
VL, L_ASYM = 0.480, 10.8
asym_counts = []
for ml in [0.02, 0.50]:
    lag = np.arctan(np.sqrt(MW * (VL - V0) / (ml * V0)))
    expected = max(0, int(np.ceil((k_edge * L_ASYM - lag) / np.pi)))
    for mr in [0.03, 0.09, 0.50]:
        assert len(grid_levels(L_ASYM, MW, ml, mr, VL, V0)) == expected
    asym_counts.append(expected)
assert asym_counts[0] != asym_counts[1]

# In-plane motion: the barrier mass matters again
def depth_in_motion(e_plane, mb):
    return V0 - e_plane * (1 - MW / mb)


motion_counts = {}
for e_plane in [0.020, 0.100]:
    q = np.sqrt(MW * e_plane / C)
    for mb in [0.067, 0.09]:
        n = len(grid_levels(L_NEAR, MW, mb, mb, V0, V0, q))
        assert n == count_formula(L_NEAR, MW, depth_in_motion(e_plane, mb))
        motion_counts[(e_plane, mb)] = n
assert motion_counts[(0.100, 0.067)] != motion_counts[(0.100, 0.09)]
loss_depth = C * (2 * np.pi / np.array([L, L_NEAR]))**2 / MW
loss_plane = (V0 - loss_depth) / (1 - MW / MB)

# Well mass rising with energy
GAP = 1.5
mass_edge = MW * (1 + V0 / GAP)
for width in [9.3, 10.0, 12.0]:
    for mb in BARRIER_MASSES:
        assert len(matching_levels(width, MW, mb, V0, gap=GAP)) \
            == count_formula(width, mass_edge)
e_nonpar = matching_levels(L, MW, MB, V0, gap=GAP)

# Example levels and sizes of neglected effects
levels = phase_levels(L, MW, MB, V0)
near = phase_levels(L_NEAR, MW, MB, V0)
assert np.allclose(near, grid_levels(L_NEAR, MW, MB, MB, V0, V0), atol=2e-4)
naive = matching_levels(L, MW, MB, V0, conserve=False)
bind, bind_near = V0 - levels[-1], V0 - near[-1]
delta_near = 0.5 * k_edge * L_NEAR - np.pi
law_near = V0 * delta_near**2 * MB / MW
decay = 1 / np.sqrt(MB * bind / C)
decay_near = 1 / np.sqrt(MB * bind_near / C)
FIELD = 1e-3                                   # V/nm, equal to 0.01 MV/cm
phi = bind - FIELD * L / 2
action = 4 / 3 * np.sqrt(MB * phi / C) * phi / FIELD
direct = quad(lambda z: 2 * np.sqrt(MB * max(phi - FIELD * z, 0) / C),
              0, phi / FIELD)[0]
assert abs(action / direct - 1) < 1e-6
speed = sc.hbar * np.sqrt(MW * levels[-1] / C) * 1e9 / (MW * sc.m_e)
escape = 2 * L * 1e-9 / speed * np.exp(action)
SHEET, EPS_R, LAYER = 1e15, 13.0, 0.28         # m^-2, relative, nm
bending = sc.e * SHEET * L * 1e-9 / (8 * sc.epsilon_0 * EPS_R)
fermi = np.pi * sc.hbar**2 * SHEET / (MW * sc.m_e) / sc.e


def mev(values):
    return " ".join(f"{1e3 * x:.2f}" for x in np.atleast_1d(values))


print(f"hbar^2/(2 m_e) = {C:.6f} eV nm^2")
print(f"inputs: mw = {MW} m_e, mb = {MB} m_e, V0 = {mev(V0)} meV")
print(f"main width = {L} nm, near-threshold width = {L_NEAR} nm")
print(f"well wave number at E=V0 = {k_edge:.4f} 1/nm")
print(f"u0, main well = {k_edge * L / 2:.4f}; r = {np.sqrt(MW / MB):.4f}")
print(f"count argument, 12 nm = {k_edge * L / np.pi:.4f}")
print(f"count argument, 10 nm = {k_edge * L_NEAR / np.pi:.4f}")
print(f"N at 12 nm = {len(levels)}, at 10 nm = {len(near)}")
print("critical widths (nm):", " ".join(f"{x:.3f}" for x in critical))
print("levels, 12 nm (meV):", mev(levels))
print("levels, 10 nm (meV):", mev(near))
print("12 nm, diagonalized: mb (m_e), N, levels (meV)")
for mb, row in zip(BARRIER_MASSES, table):
    print(f"  {mb:.2f}  {len(row)}  {mev(row)}")
print("12 nm: well mass (m_e), N at mb = 0.09")
for m, n in zip(well_masses, well_counts):
    print(f"  {m:.3f}  {n}")
print(f"flux sum at 300 meV, psi'/m continuous = {flux_good:.4f}")
print(f"flux sum at 300 meV, psi' continuous = {flux_bad:.4f}")
print("levels with psi' continuous, 12 nm (meV):", mev(naive))
print(f"third-state binding, 12 nm = {mev(bind)} meV")
print(f"third-state binding, 10 nm = {mev(bind_near)} meV")
print(f"delta at 10 nm = {delta_near:.4f}")
print(f"threshold-law binding, 10 nm = {mev(law_near)} meV")
print(f"psi decay length, 12 nm = {decay:.2f} nm")
print(f"psi decay length, 10 nm = {decay_near:.2f} nm")
print(f"unequal heights: {mev(VL)} and {mev(V0)} meV, L = {L_ASYM} nm")
print(f"  N for high-barrier mass 0.02, 0.50 m_e: {asym_counts}")
print("10 nm, in motion: in-plane energy in well (meV), mb (m_e), N")
for (e_plane, mb), n in motion_counts.items():
    print(f"  {mev(e_plane)}  {mb:.3f}  {n}")
print("depth where third state is lost, 12, 10 nm (meV):", mev(loss_depth))
print("in-plane energy of loss, 12, 10 nm (meV):", mev(loss_plane))
print(f"gap parameter = {GAP} eV; well mass at V0 = {mass_edge:.4f} m_e")
print("levels with energy-dependent mass, 12 nm (meV):", mev(e_nonpar))
print(f"third state then enters at {2*np.pi/np.sqrt(mass_edge*V0/C):.3f} nm")
print(f"thermal energy at 300 K = {mev(sc.k * 300 / sc.e)} meV")
print(f"field = {FIELD * 10:.3f} MV/cm")
print(f"half-well drop, 12, 10 nm = {mev([FIELD*L/2, FIELD*L_NEAR/2])} meV")
print(f"tunnelling exponent, 12 nm = {action:.2f}")
print(f"escape time, 12 nm, rough = {escape * 1e9:.1f} ns")
print(f"sheet density = {SHEET * 1e-4:.1e} 1/cm2, permittivity = {EPS_R}")
print(f"band bending = {mev(bending)} meV, Fermi energy = {mev(fermi)} meV")
print(f"monolayer = {LAYER} nm; count-argument change = "
      f"{k_edge * LAYER / np.pi:.4f}")
print("no test failed")
```

It prints:

```
hbar^2/(2 m_e) = 0.038100 eV nm^2
inputs: mw = 0.067 m_e, mb = 0.09 m_e, V0 = 240.00 meV
main width = 12.0 nm, near-threshold width = 10.0 nm
well wave number at E=V0 = 0.6497 1/nm
u0, main well = 3.8979; r = 0.8628
count argument, 12 nm = 2.4815
count argument, 10 nm = 2.0679
N at 12 nm = 3, at 10 nm = 3
critical widths (nm): 4.836 9.672 14.507
levels, 12 nm (meV): 23.10 91.31 196.51
levels, 10 nm (meV): 30.36 118.97 237.44
12 nm, diagonalized: mb (m_e), N, levels (meV)
  0.02  3  29.59 112.41 215.54
  0.05  3  25.85 99.69 204.03
  0.09  3  23.10 91.31 196.51
  0.20  3  19.13 80.34 186.98
  1.00  3  11.57 62.17 172.28
12 nm: well mass (m_e), N at mb = 0.09
  0.030  2
  0.067  3
  0.200  5
flux sum at 300 meV, psi'/m continuous = 1.0000
flux sum at 300 meV, psi' continuous = 0.7702
levels with psi' continuous, 12 nm (meV): 25.86 99.73 204.06
third-state binding, 12 nm = 43.49 meV
third-state binding, 10 nm = 2.56 meV
delta at 10 nm = 0.1067
threshold-law binding, 10 nm = 3.67 meV
psi decay length, 12 nm = 3.12 nm
psi decay length, 10 nm = 12.86 nm
unequal heights: 480.00 and 240.00 meV, L = 10.8 nm
  N for high-barrier mass 0.02, 0.50 m_e: [2, 3]
10 nm, in motion: in-plane energy in well (meV), mb (m_e), N
  20.00  0.067  3
  20.00  0.090  3
  100.00  0.067  3
  100.00  0.090  2
depth where third state is lost, 12, 10 nm (meV): 155.90 224.50
in-plane energy of loss, 12, 10 nm (meV): 329.09 60.67
gap parameter = 1.5 eV; well mass at V0 = 0.0777 m_e
levels with energy-dependent mass, 12 nm (meV): 22.90 88.24 183.51
third state then enters at 8.980 nm
thermal energy at 300 K = 25.85 meV
field = 0.010 MV/cm
half-well drop, 12, 10 nm = 6.00 5.00 meV
tunnelling exponent, 12 nm = 14.87
escape time, 12 nm, rough = 68.0 ns
sheet density = 1.0e+11 1/cm2, permittivity = 13.0
band bending = 2.09 meV, Fermi energy = 3.57 meV
monolayer = 0.28 nm; count-argument change = 0.0579
no test failed
```
